# P–SV scattering at a welded interface, with a normal-flux check: a numerical check

```python
"""Scattering of P and SV waves at a welded interface of isotropic solids.

Result under test: displacement and traction continuity give four outgoing
amplitudes a_m, whose normal energy-flux shares
    E_m = rho_m c_m^2 Re(q_m) |a_m|^2 / (rho_i c_i^2 q_i)
sum to one. Evanescent outgoing modes enter the equations but have E_m = 0.

Symbols: rho density, cL and cT wave speeds, p horizontal slowness,
q vertical slowness, s = +1 or -1 the direction along z, omega angular
frequency. Fields vary as exp(i omega (p x + s q z - t)).
Medium 1 fills z < 0 and medium 2 fills z > 0. Kind 0 is P, kind 1 is SV.
State vectors hold (u_x, u_z, tau_xz/Z0, tau_zz/Z0), where the stress is
i omega tau and Z0 is a fixed impedance used to scale the equations.
"""
import numpy as np
from scipy.constants import h, k as k_B
from scipy.linalg import expm

Z0 = 1.0e7


def vertical_slowness(c, p):
    q = np.sqrt(1 / c**2 - p**2 + 0j)
    return -q if q.imag < 0 else q


def wave(medium, kind, s, p):
    """State vector of a wave with unit amplitude."""
    rho, cL, cT = medium
    c = medium[1 + kind]
    sq = s * vertical_slowness(c, p)
    mu = rho * cT**2
    g = rho - 2 * mu * p**2
    if kind == 0:
        return c * np.array([p, sq, 2 * mu * p * sq / Z0, g / Z0])
    return c * np.array([sq, -p, g / Z0, -2 * mu * p * sq / Z0])


def equations(m1, m2, kind, p, growing=()):
    """Matrix and right side; 'growing' lists modes given the wrong root."""
    outgoing = [(m1, 0, -1), (m1, 1, -1), (m2, 0, 1), (m2, 1, 1)]
    columns = []
    for n, (medium, typ, s) in enumerate(outgoing):
        root_sign = -1 if n in growing else 1
        side_sign = 1 if n < 2 else -1
        columns.append(side_sign * wave(medium, typ, s * root_sign, p))
    return np.array(columns).T, -wave(m1, kind, 1, p)


def flux_weight(medium, kind, p):
    c = medium[1 + kind]
    return medium[0] * abs(c)**2 * vertical_slowness(c, p).real


def scatter(m1, m2, kind, p, growing=()):
    matrix, right = equations(m1, m2, kind, p, growing)
    a = np.linalg.solve(matrix, right)
    weights = np.array([flux_weight(m, j, p) for m in (m1, m2)
                        for j in (0, 1)])
    return a, weights * abs(a)**2 / flux_weight(m1, kind, p)


# Independent road: first-order elastic equations from stiffnesses.
def stiffness(medium):
    rho, cL, cT = medium
    return rho, rho * cL**2, rho * (cL**2 - 2 * cT**2), rho * cT**2


def system_matrix(solid, p):
    """M in dw/dz = i omega M w for a cubic or isotropic solid."""
    rho, c11, c12, c44 = solid
    Qi = np.diag([1 / c44, 1 / c11])
    R = np.array([[0, c44], [c12, 0]])
    S = np.diag([c11, c44])
    lower = rho * np.eye(2) - p**2 * S + p**2 * R.T @ Qi @ R
    return np.block([[-p * Qi @ R, Qi * Z0],
                     [lower / Z0, -p * R.T @ Qi]])


def numerical_modes(solid, p, direction):
    """Modes leaving along 'direction', with flux taken from the fields."""
    values, vectors = np.linalg.eig(system_matrix(solid, p))
    chosen = []
    for q, w in zip(values, vectors.T):
        flux = np.real(np.sum(w[2:] * np.conj(w[:2])))
        propagating = abs(q.imag) < 1e-7 * max(abs(values))
        test = flux if propagating else q.imag
        if test * direction > 0:
            chosen.append(((q * q).real, w, flux))
    chosen.sort(key=lambda item: item[0])
    assert len(chosen) == 2
    return chosen


def numerical_shares(solid1, solid2, kind, p, layer=None, omega=0, d=0):
    incident = numerical_modes(solid1, p, 1)[kind]
    back = numerical_modes(solid1, p, -1)
    forward = numerical_modes(solid2, p, 1)
    transfer = np.eye(4)
    if layer is not None:
        transfer = expm(-1j * omega * d * system_matrix(layer, p))
    matrix = np.array([m[1] for m in back]
                      + [-transfer @ m[1] for m in forward]).T
    a = np.linalg.solve(matrix, -incident[1])
    fluxes = np.array([abs(m[2]) for m in back + forward])
    return fluxes * abs(a)**2 / incident[2]


def measured_flux(medium, waves, p, omega, z):
    """Time average of -stress times velocity from real displacements."""
    rho, cL, cT = medium
    mu, lam = rho * cT**2, rho * (cL**2 - 2 * cT**2)
    times = np.arange(32) / 32 * 2 * np.pi / omega

    def u(x, zz, t):
        total = np.zeros((2, len(t)), complex)
        for typ, s, amp in waves:
            sq = s * vertical_slowness(medium[1 + typ], p)
            phase = np.exp(1j * omega * (p * x + sq * zz - t))
            total += amp * np.outer(wave(medium, typ, s, p)[:2], phase)
        return total.real
    dx, dt = 1e-4 * cT / omega, 1e-4 / omega
    ux = (u(dx, z, times) - u(-dx, z, times)) / (2 * dx)
    uz = (u(0, z + dx, times) - u(0, z - dx, times)) / (2 * dx)
    v = (u(0, z, times + dt) - u(0, z, times - dt)) / (2 * dt)
    s_xz = mu * (uz[0] + ux[1])
    s_zz = lam * (ux[0] + uz[1]) + 2 * mu * uz[1]
    return np.mean(-s_xz * v[0] - s_zz * v[1])


# Rough typical constants; silicon is averaged by the Hill rule.
Al = (2700.0, 6400.0, 3100.0)
si_cubic = (2330.0, 166e9, 64e9, 80e9)
rho_si, c11, c12, c44 = si_cubic
bulk = (c11 + 2 * c12) / 3
g_voigt = (c11 - c12 + 3 * c44) / 5
g_reuss = 5 * (c11 - c12) * c44 / (4 * c44 + 3 * (c11 - c12))
g_hill = (g_voigt + g_reuss) / 2
Si = (rho_si, np.sqrt((bulk + 4 * g_hill / 3) / rho_si),
      np.sqrt(g_hill / rho_si))
oxide = (2200.0, 5900.0, 3700.0)
frequency, amplitude = 0.2e12, 1e-12
omega = 2 * np.pi * frequency


def slowness_at(degrees, c=Al[2]):
    return np.sin(np.radians(degrees)) / c


# Energy sum over both directions, both incident types and all regimes.
worst_sum, worst_condition = 0.0, 0.0
for m1, m2 in ((Al, Si), (Si, Al)):
    for kind in (0, 1):
        for angle in np.linspace(0.5, 89.5, 90):
            p = slowness_at(angle, m1[1 + kind])
            shares = scatter(m1, m2, kind, p)[1]
            worst_sum = max(worst_sum, abs(shares.sum() - 1))
            cond = np.linalg.cond(equations(m1, m2, kind, p)[0])
            worst_condition = max(worst_condition, cond)
assert worst_sum < 1e-10

# Each share against the numerical eigenproblem.
worst_share = 0.0
for m1, m2 in ((Al, Si), (Si, Al)):
    for kind in (0, 1):
        for angle in np.arange(3.3, 88, 7.3):
            p = slowness_at(angle, m1[1 + kind])
            other = numerical_shares(stiffness(m1), stiffness(m2), kind, p)
            diff = abs(scatter(m1, m2, kind, p)[1] - other).max()
            worst_share = max(worst_share, diff)
assert worst_share < 1e-7

# Flux form between all pairs of waves, including growing ones.
for medium in (Al, Si):
    for angle in (10, 25, 32, 50):
        p = slowness_at(angle)
        labels = [(j, s) for j in (0, 1) for s in (1, -1)]
        for ja, sa in labels:
            for jb, sb in labels:
                a, b = wave(medium, ja, sa, p), wave(medium, jb, sb, p)
                J = Z0 * (a[2:] @ b[:2].conj() + b[2:].conj() @ a[:2])
                q = vertical_slowness(medium[1 + ja], p)
                expected = 0
                if ja == jb:
                    expected = medium[0] * medium[1 + ja]**2 * (
                        sa * q + sb * np.conj(q))
                assert abs(J - expected) < 1e-10 * medium[0] * medium[1]

# Complete real fields, with interference, at several depths.
worst_field = 0.0
for angle in (10, 25, 32, 50):
    p = slowness_at(angle)
    a, shares = scatter(Al, Si, 1, p)
    incoming = 0.5 * Al[0] * omega**2 * Al[2] * np.cos(
        np.radians(angle)) * amplitude**2
    left = [(1, 1, amplitude), (0, -1, amplitude * a[0]),
            (1, -1, amplitude * a[1])]
    right = [(0, 1, amplitude * a[2]), (1, 1, amplitude * a[3])]
    for medium, waves, z in ((Al, left, -3e-9), (Al, left, -1e-10),
                             (Si, right, 1e-10), (Si, right, 5e-9)):
        ratio = measured_flux(medium, waves, p, omega, z) / incoming
        worst_field = max(worst_field, abs(ratio - shares[2:].sum()))
assert worst_field < 1e-6

# Normal incidence and identical media.
for kind in (0, 1):
    z1, z2 = Al[0] * Al[1 + kind], Si[0] * Si[1 + kind]
    normal = scatter(Al, Si, kind, 0.0)[1]
    assert abs(normal[kind] - ((z1 - z2) / (z1 + z2))**2) < 1e-12
    same = scatter(Al, Al, kind, slowness_at(25))[0]
    target = np.zeros(4)
    target[2 + kind] = 1
    assert np.allclose(same, target, atol=1e-12)

# Reciprocity of each pair of propagating modes at equal p.
for p in (slowness_at(5), slowness_at(15), slowness_at(25)):
    for i in (0, 1):
        for j in (0, 1):
            if p < 1 / Al[1 + i] and p < 1 / Si[1 + j]:
                there = scatter(Al, Si, i, p)[1][2 + j]
                back = scatter(Si, Al, j, p)[1][2 + i]
                assert abs(there - back) < 1e-11


# Root choice as the limit of small absorption.
def lossy(medium, quality):
    factor = 1 - 0.5j / quality
    return medium[0], medium[1] * factor, medium[2] * factor


for angle in (10, 25, 32, 50):
    p = slowness_at(angle)
    limit = scatter(lossy(Al, 1e8), lossy(Si, 1e8), 1, p)[0]
    assert np.allclose(limit, scatter(Al, Si, 1, p)[0], atol=1e-5)

# Wrong roots conserve energy although the solution is wrong.
p25, p32 = slowness_at(25), slowness_at(32)
a25, shares25 = scatter(Al, Si, 1, p25)
wrong25 = scatter(Al, Si, 1, p25, growing=(2,))[0]
assert np.allclose(wrong25, a25.conj(), atol=1e-12)
assert abs(wrong25 - a25).max() > 1e-3
shares32 = scatter(Al, Si, 1, p32)[1]
wrong32 = scatter(Al, Si, 1, p32, growing=(2,))[1]
assert abs(wrong32.sum() - 1) < 1e-11
assert abs(wrong32 - shares32).max() > 1e-3

# Counting an evanescent wave with |q| breaks the sum.
q_evanescent = vertical_slowness(Si[1], p25)
false_share = (Si[0] * Si[1]**2 * abs(q_evanescent) * abs(a25[2])**2
               / flux_weight(Al, 1, p25))
assert false_share > 1e-3


# Hemispherical averages and their balance between the two sides.
def average_transmission(m1, m2, kind, count=1500):
    sin2 = (np.arange(count) + 0.5) / count
    return np.mean([scatter(m1, m2, kind, np.sqrt(x) / m1[1 + kind])[1][2:]
                    .sum() for x in sin2])


avg_al = [average_transmission(Al, Si, j) for j in (0, 1)]
avg_si = [average_transmission(Si, Al, j) for j in (0, 1)]
balance_al = sum(avg_al[j] / Al[1 + j]**2 for j in (0, 1))
balance_si = sum(avg_si[j] / Si[1 + j]**2 for j in (0, 1))
assert abs(balance_al / balance_si - 1) < 1e-3

# Sizes of neglected effects at 25 degrees.
layered = numerical_shares(stiffness(Al), stiffness(Si), 1, p25,
                           stiffness(oxide), omega, 1e-9)
cubic = numerical_shares(stiffness(Al), si_cubic, 1, p25)
assert abs(layered.sum() - 1) < 1e-9 and abs(cubic.sum() - 1) < 1e-9
absorbing = scatter(lossy(Al, 100), lossy(Si, 100), 1, p25)[1]
wave_number = omega / Al[2]
roughness, spacing = 0.3e-9, 0.23e-9
rough_phase2 = (2 * wave_number * np.cos(np.radians(25)) * roughness)**2
half_phase = np.arcsin(omega * spacing / (2 * Al[2]))
speed_drop = 1 - (omega * spacing / (2 * Al[2])) / half_phase
chain_top = Al[2] / (np.pi * spacing)

print(f"Al density, cL, cT: {Al[0]:.0f} kg/m3, {Al[1]:.0f}, {Al[2]:.0f} m/s")
print(f"Si density, cL, cT: {Si[0]:.0f} kg/m3, {Si[1]:.1f}, {Si[2]:.1f} m/s")
print("Si cubic C11, C12, C44:", *[f"{x/1e9:.0f}" for x in si_cubic[1:]],
      "GPa")
print(f"Si Hill shear modulus: {g_hill/1e9:.2f} GPa")
for name, c in (("transmitted P", Si[1]), ("reflected P", Al[1]),
                ("transmitted SV", Si[2])):
    print(f"Critical angle, {name}: {np.degrees(np.arcsin(Al[2]/c)):.2f} deg")
print(f"Frequency: {frequency/1e12:.2f} THz; amplitude {amplitude*1e12:.1f} pm")
print(f"SV wavelength in Al: {Al[2]/frequency*1e9:.2f} nm")
print(f"Horizontal slowness at 25 deg: {p25*1e6:.3f} us/m")
for name, c in (("Al P", Al[1]), ("Al SV", Al[2]),
                ("Si P", Si[1]), ("Si SV", Si[2])):
    q = vertical_slowness(c, p25) * 1e6
    print(f"Vertical slowness {name}: {q.real:.3f}{q.imag:+.3f}i us/m")
matrix, right = equations(Al, Si, 1, p25)
print(f"Traction scale Z0: {Z0:.1e} kg/(m2 s)")
print("Matrix columns: rP, rSV, tP, tSV; last entry: right side (no unit)")
for name, row, value in zip(("ux", "uz", "txz", "tzz"), matrix, right):
    entries = [f"{x.real:.5f}{x.imag:+.5f}i" for x in row]
    print(f"{name}:", *entries, "|", f"{value.real:.5f}{value.imag:+.5f}i")
for name, x in zip(("rP", "rSV", "tP", "tSV"), a25):
    print(f"{name} at 25 deg: {x.real:.5f}{x.imag:+.5f}i, |a| = {abs(x):.5f}")
print(f"Equation residual: {abs(matrix @ a25 - right).max():.1e}")
decay = 1 / (omega * q_evanescent.imag)
print(f"Evanescent P amplitude decay length: {decay*1e9:.2f} nm")
flux_in = 0.5 * omega**2 * amplitude**2 * flux_weight(Al, 1, p25)
print(f"Incident normal flux at 25 deg: {flux_in/1e4:.2f} W/cm2")
print(f"Transmitted normal flux: {flux_in*shares25[2:].sum()/1e4:.2f} W/cm2")
print("Flux shares in order rP, rSV, tP, tSV, sum (no unit)")
for angle in (10, 25, 32, 50):
    e = scatter(Al, Si, 1, slowness_at(angle))[1]
    print(f"{angle} deg:", *[f"{x:.5f}" for x in e], f"{e.sum():.5f}")
print(f"False tP share using |q| at 25 deg: {false_share:.5f}")
print("Wrong tP root at 32 deg, shares and sum:",
      *[f"{x:.5f}" for x in wrong32], f"{wrong32.sum():.5f}")
print(f"Largest error of energy sum in angle scan: {worst_sum:.1e}")
print(f"Largest share difference from eigenproblem: {worst_share:.1e}")
print(f"Largest flux difference from real fields: {worst_field:.1e}")
print(f"Largest matrix condition number in scan: {worst_condition:.1f}")
print(f"Mean transmission Al to Si, P and SV: {avg_al[0]:.4f}, {avg_al[1]:.4f}")
print(f"Mean transmission Si to Al, P and SV: {avg_si[0]:.4f}, {avg_si[1]:.4f}")
print(f"Relative balance error of means: {abs(balance_al/balance_si-1):.1e}")
print(f"Transmission at 25 deg, ideal weld: {shares25[2:].sum():.5f}")
print(f"Oxide density, cL, cT: {oxide[0]:.0f} kg/m3, {oxide[1]:.0f}, "
      f"{oxide[2]:.0f} m/s")
print(f"Transmission with 1 nm oxide: {layered[2:].sum():.5f}")
print(f"Transmission into cubic Si (100), [100] plane: {cubic[2:].sum():.5f}")
print(f"Largest lossless-weight share change at the same angle, quality factor 100: "
      f"{abs(absorbing-shares25).max():.5f}")
print(f"Roughness {roughness*1e9:.1f} nm: squared phase {rough_phase2:.4f} rad2")
print(f"Chain spacing {spacing*1e9:.2f} nm: phase speed drop "
      f"{100*speed_drop:.4f} percent")
print(f"Incident strain scale k times amplitude: {wave_number*amplitude:.2e}")
print(f"Temperature h f/k_B at 0.2 THz: {h*frequency/k_B:.2f} K")
print(f"k_B T/h at 300 K: {k_B*300/h/1e12:.2f} THz; "
      f"Al SV chain cutoff {chain_top/1e12:.2f} THz")
print("finished without a failed check")
```

Printed output:

```
Al density, cL, cT: 2700 kg/m3, 6400, 3100 m/s
Si density, cL, cT: 2330 kg/m3, 8959.9, 5353.9 m/s
Si cubic C11, C12, C44: 166 64 80 GPa
Si Hill shear modulus: 66.79 GPa
Critical angle, transmitted P: 20.24 deg
Critical angle, reflected P: 28.97 deg
Critical angle, transmitted SV: 35.38 deg
Frequency: 0.20 THz; amplitude 1.0 pm
SV wavelength in Al: 15.50 nm
Horizontal slowness at 25 deg: 136.328 us/m
Vertical slowness Al P: 76.345+0.000i us/m
Vertical slowness Al SV: 292.357+0.000i us/m
Vertical slowness Si P: 0.000+78.287i us/m
Vertical slowness Si SV: 127.676+0.000i us/m
Traction scale Z0: 1.0e+07 kg/(m2 s)
Matrix columns: rP, rSV, tP, tSV; last entry: right side (no unit)
ux: 0.87250+0.00000i -0.90631+0.00000i -1.22148+0.00000i -0.68356+0.00000i | -0.90631-0.00000i
uz: -0.48861+0.00000i -0.42262+0.00000i -0.00000-0.70144i 0.72989-0.00000i | 0.42262-0.00000i
txz: -0.34567+0.00000i 0.53801+0.00000i -0.00000-1.27734i 0.08168-0.00000i | -0.53801-0.00000i
tzz: 1.11074+0.00000i 0.64118+0.00000i 0.13670-0.00000i 1.24478-0.00000i | 0.64118-0.00000i
rP at 25 deg: -0.26722-0.27815i, |a| = 0.38571
rSV at 25 deg: -0.12797+0.27083i, |a| = 0.29954
tP at 25 deg: 0.19974-0.49061i, |a| = 0.52971
tSV at 25 deg: 0.79752+0.16257i, |a| = 0.81392
Equation residual: 3.9e-16
Evanescent P amplitude decay length: 10.16 nm
Incident normal flux at 25 deg: 598.95 W/cm2
Transmitted normal flux: 446.03 W/cm2
Flux shares in order rP, rSV, tP, tSV, sum (no unit)
10 deg: 0.00904 0.01679 0.03492 0.93924 1.00000
25 deg: 0.16559 0.08973 0.00000 0.74468 1.00000
32 deg: 0.00000 0.24091 0.00000 0.75909 1.00000
50 deg: 0.00000 1.00000 0.00000 0.00000 1.00000
False tP share using |q| at 25 deg: 0.54166
Wrong tP root at 32 deg, shares and sum: 0.00000 0.13211 0.00000 0.86789 1.00000
Largest error of energy sum in angle scan: 3.6e-15
Largest share difference from eigenproblem: 2.0e-14
Largest flux difference from real fields: 3.4e-09
Largest matrix condition number in scan: 45.8
Mean transmission Al to Si, P and SV: 0.6057, 0.2740
Mean transmission Si to Al, P and SV: 0.9769, 0.8922
Relative balance error of means: 7.0e-06
Transmission at 25 deg, ideal weld: 0.74468
Oxide density, cL, cT: 2200 kg/m3, 5900, 3700 m/s
Transmission with 1 nm oxide: 0.73230
Transmission into cubic Si (100), [100] plane: 0.86423
Largest lossless-weight share change at the same angle, quality factor 100: 0.00544
Roughness 0.3 nm: squared phase 0.0486 rad2
Chain spacing 0.23 nm: phase speed drop 0.0362 percent
Incident strain scale k times amplitude: 4.05e-04
Temperature h f/k_B at 0.2 THz: 9.60 K
k_B T/h at 300 K: 6.25 THz; Al SV chain cutoff 4.29 THz
finished without a failed check
```
